Why integer Lorentzian voltage pulses give minimal partition noise

**What scaling and symmetry fix**

A voltage pulse on one contact of a single-channel conductor sends charge towards a scatterer, which transmits each electron with probability D and reflects it with probability R = 1−D. We want the variance of the transmitted charge at zero temperature for the Lorentzian pulse

eV(t) = 2nħw/(t² + w²), n = 1, 2, 3, …

Here eV is the amount by which the contact raises the electron energy. Since ∫dt 2w/(t²+w²) = 2π, the area is ∫eV dt = nh, or n flux quanta h/e.

The electrons are taken as non-interacting, in one spin-resolved channel with linear dispersion and energy-independent D. The only time scale is then w and the only energy scale is ħ/w. No dimensionless number can be formed from w and ħ alone, so the variance, if finite, is e² times a function of n and D.

The dependence on D also follows without a detailed calculation. The one-particle correlations in the output are linear in D, and the number variance of non-interacting fermions is quadratic in those correlations. It vanishes at D = 0 and at D = 1, where the output is one undivided stream of sharp particle number. Hence

Var(Q) = e² D(1−D) C(n).

Any other pulse shape with one time scale has the same form with its own constant C, which may or may not differ. The task is to show that C = n for the Lorentzian and that no pulse of the same charge has a smaller C.

**The drive as a phase factor**

Inside the driven contact the voltage adds a phase to every orbital. With linear dispersion the orbital then travels undistorted, so, apart from a fixed delay, an electron of energy E reaches the scatterer as

u(t) e^{−iEt/ħ}, u = e^{−iφ}, φ(t) = (1/ħ)∫_{−∞}^t eV(t')dt'.

For the Lorentzian, φ = nπ + 2n arctan(t/w). Because 1+ix = √(1+x²) e^{i arctan x}, we have e^{−2i arctan x} = (1−ix)/(1+ix), and therefore

u = (−1)ⁿ [(w−it)/(w+it)]ⁿ.

With w−it = −i(t+iw) and w+it = i(t−iw), the ratio in brackets is −(t+iw)/(t−iw). The signs cancel:

u(t) = [(t+iw)/(t−iw)]ⁿ.

All poles lie at t = +iw and all zeros at t = −iw. For non-integer n this function would have a branch cut.

Energies are measured from the Fermi level. P denotes the projector on the filled sea, E < 0. After the drive the incoming stream fills the orbitals of L = uPu†, which is also a projector because u is unitary.

**First derivation: absorption amplitudes**

Define the amplitude for an electron to gain energy ε from the classical field:

p(ε) = ∫dt e^{iεt/ħ} u(t), u(t) = ∫dε/(2πħ) p(ε) e^{−iεt/ħ}.

Write (t+iw)/(t−iw) = 1 + 2iw/(t−iw) and expand the n-th power:

u = 1 + Σ_{k=1}^n C(n,k) (2iw)^k/(t−iw)^k.

Here C(n,k) is the binomial coefficient. The constant 1 gives the elastic part 2πħδ(ε). In the other terms, for ε < 0 the exponential decays in the lower half-plane. Closing the contour there encloses no pole, so

p(ε) = 0 for every ε < 0.

For ε > 0 the contour closes in the upper half-plane, and the k-th term contributes

C(n,k)(2iw)^k · 2πi (iε/ħ)^{k−1} e^{−εw/ħ}/(k−1)!.

Take out one factor 2πi·2iw = −4πw. The remaining k−1 factors are (2iw)(iε/ħ) = −x with x = 2εw/ħ. With j = k−1,

p(ε) = −4πw e^{−x/2} Σ_{j=0}^{n−1} C(n,j+1)(−x)^j/j!, ε > 0.

The sum is the associated Laguerre polynomial L¹_{n−1}(x). For n = 1 it equals 1, so at ε = ħ/w the amplitude is −4πw exp(−1) = −4.623w. Direct numerical integration over the pulse gives −4.62291w there, and a magnitude of 1.4×10⁻¹⁰w at ε = −ħ/w.

This one-sidedness belongs to the pulse and holds at any temperature. Zero temperature enters when excitations are counted. In energy-normalised orbitals the matrix element of u from E to E' is p(E'−E)/(2πħ). An electron excitation takes a filled E < 0 to E' > 0. For a given gain ε the initial energies span −ε < E < 0, an interval of length ε, so

N_e = ∫₀^∞ ε|p(ε)|² dε/(2πħ)².

A sea level is emptied to the extent that the driven orbitals from above the Fermi level overlap with it. The same counting gives

N_h = ∫₀^∞ ε|p(−ε)|² dε/(2πħ)².

The elastic delta function contributes to neither, since both need a non-zero energy change. For the Lorentzian, N_h = 0.

The electron number follows from charge balance. Since iħ du/dt = eV u, and iħ d/dt corresponds to multiplying p by ε, Parseval's theorem gives

∫eV dt = ∫dt u* iħ du/dt = ∫ε|p(ε)|² dε/(2πħ).

Dividing by h = 2πħ turns the right side into N_e − N_h and the left side into n. Therefore N_e = n. For n = 1 the direct integral agrees:

N_e = (4w²/ħ²)∫₀^∞ ε e^{−2εw/ħ}dε = (4w²/ħ²)(ħ/2w)² = 1.

The pulse thus excites n electrons and no electron-hole pairs.

For the noise, let c be the operators of the output arm, which combine the driven stream with weight D and the undriven stream from the other contact with weight R. The two streams are uncorrelated, so the output correlation matrix ⟨c†c⟩ is

G = DL + RP.

Wick's theorem gives the number variance Σ_{ij}⟨c_i†c_j⟩⟨c_i c_j†⟩ = Tr G(1−G). The particles arriving from the undriven contact have a sharp number at zero temperature, so subtracting them to obtain the net transmitted charge does not change the variance. Using L² = L, P² = P and D−D² = R−R² = DR,

G − G² = DR(L + P − LP − PL) = DR(L−P)².

The trace of L+P−LP−PL is that of (1−P)L plus that of P(1−L). The first counts electrons above the Fermi level and the second counts empty sea levels. Hence, for any pulse with finite counts,

Var(Q) = e²DR(N_e + N_h).

For a pulse of charge n > 0, N_e = n + N_h, and so

Var(Q) = e²DR(n + 2N_h) ≥ e²DRn.

The Lorentzian has N_h = 0 and reaches the bound, which gives C(n) = n. Reversing the voltage replaces u by u* and reflects p about ε = 0. The pulse then creates n holes and no electrons, with the same variance.

**Second derivation: the driven sea contains the old sea**

The second route needs no amplitude. Let H₊ be the space of square-integrable functions of t built from energies E > 0. Each component e^{−iEt/ħ} decays when t moves into the lower half-plane, so H₊ consists of functions analytic there. The filled states span the orthogonal complement H₋.

For Im t ≤ 0 the point t is at least as close to −iw as to +iw, so |u| ≤ 1, and u has no pole there. Multiplication by u therefore keeps a function in H₊: states above the Fermi level stay above it,

uH₊ ⊂ H₊.

Since u is unitary, taking orthogonal complements reverses the inclusion:

H₋ ⊂ uH₋.

The driven occupied space uH₋ contains the whole original sea, so there are no holes.

The extra occupied orbitals are those in H₊ that are orthogonal to uH₊. A function f in H₊ belongs to uH₊ when f/u is still analytic, that is, when f vanishes to order n at t = −iw. By Cauchy's formula, closed in the lower half-plane,

f^{(k−1)}(−iw) = −[(k−1)!/(2πi)] ∫dt f(t)/(t+iw)^k, k = 1, …, n.

For real t, 1/(t+iw)^k is the complex conjugate of 1/(t−iw)^k. The n conditions thus say that f is orthogonal to the n independent functions (t−iw)^{−k}. These span the added orbitals, and

L = P + Π,

where Π projects on an n-dimensional space orthogonal to the sea. For n = 1 the normalised orbital is √(w/π)/(t−iw). Its energy distribution is (2w/ħ)e^{−2Ew/ħ} for E > 0, with mean ħ/(2w).

The output matrix becomes

G = D(P+Π) + RP = P + DΠ.

Its eigenvalues are 1 on the sea, D on n modes, and 0 elsewhere. In a non-interacting state of this kind each eigenmode is filled independently, with a probability equal to its eigenvalue. The sea adds a constant, and n modes are each filled with probability D. The generating function of the transmitted number, with the sea removed, is

χ(λ) = (R + De^{iλ})ⁿ.

This is a binomial distribution with mean nD and variance nDR, so Var(Q) = e²DRn again.

The same language shows which isolated pulses reach the minimum. Take a continuous phase with u → 1 at both ends. If N_h = 0, then p vanishes for ε < 0 and u extends analytically into the lower half-plane, with |u| ≤ 1 and u → 1 at infinity. It has finitely many zeros τ_j − iw_j. Divide it by the product B of factors (t−τ_j+iw_j)/(t−τ_j−iw_j). The quotient has no zeros, has modulus 1 on the real axis and tends to 1. The maximum principle, applied to the quotient and to its inverse, forces modulus 1 everywhere, so the quotient is constant and u = B. The minimal pulses of positive charge are therefore sums of one-quantum Lorentzians of the same sign, with any centres τ_j and widths w_j. The pulse studied here is the case in which all n coincide.

**Periodic trains and non-integer charge**

In practice pulses are repeated with a period 𝒯, and their tails overlap. Let Ω = 2π/𝒯, a = e^{−Ωw} and z = e^{−iΩt}. For one quantum per period the phase factor is, up to a constant phase,

u = sin[π(t+iw)/𝒯]/sin[π(t−iw)/𝒯] = (a−z)/(1−az).

To verify this, use (π/𝒯)cot(πs/𝒯) = Σ_k 1/(s−k𝒯), summed symmetrically. Then i(du/dt)/u = Σ_k 2w/[(t−k𝒯)²+w²], which is eV/ħ for the train. Expanding in powers of z,

u = a − (1−a²) Σ_{m≥1} a^{m−1} z^m.

The power z^m means absorption of m quanta ħΩ, and no negative powers occur. Overlap leaves the one-sidedness intact. Per period, m|p_m|² replaces the energy integral, and

N_e = (1−a²)² Σ_{m≥1} m a^{2(m−1)} = 1, N_h = 0.

For one quantum per period the minimum has one further member: as w/𝒯 grows, a → 0 and u → −z, which is a constant voltage.

Now let the pulse carry q quanta with q not an integer. After an isolated pulse u ends at e^{−2πiq} instead of 1. A step of this height gives, at small |ε|,

|p(ε)| ≈ ħ|1−e^{−2πiq}|/|ε| = 2ħ|sin πq|/|ε|

on both sides of ε = 0. Inserted in N_e and N_h, each integral becomes (sin²πq/π²)∫dε/|ε|, which diverges logarithmically at small energy. This is the case in which the constant C of the scaling argument is not finite. In a train the period cuts the integral off, and for 𝒯 ≫ w N_e+N_h grows as (2/π²) sin²(πq) ln(𝒯/w). For q = 1/2 the predicted coefficient is 0.2026. The change found numerically when 𝒯/w is doubled from 400 to 800 gives 0.2024. Away from half-integer q the agreement at these periods is poorer: the same doubling gives 0.077 against 0.070 at q = 0.8, and 0.125 against 0.133 at q = 1.3.

**A gigahertz pulse train in a point contact**

Take rough values typical of a GaAs quantum point contact: w = 15 ps, a repetition rate f = 5 GHz, D = 0.30, a temperature of 30 mK and two spin channels, each carrying one electron per pulse. A single pulse peaks at 2ħ/(ew). With ħ/w = 43.88 µeV this is 87.8 µV, and the mean energy of its electron is half of ħ/w, or 21.9 µeV.

Here w/𝒯 = 0.075 and a = 0.624. The probabilities of absorbing 0, 1, 2 and 3 quanta of 20.68 µeV are 0.390, 0.373, 0.145 and 0.057. The variance per pulse and spin is 0.30×0.70 e² = 0.21e². The mean current is 2efD = 0.481 nA, and the one-sided current noise at low frequency, twice the variance per unit time, is

S = 2·2e²f·0.21 = 1.078×10⁻²⁸ A²/Hz.

At the same charge and period, a Gaussian pulse of the same full width at half maximum has N_e = 1.0275 and N_h = 0.0275. Its noise is larger by 2N_h, or 5.5%. A drive proportional to 1−cos Ωt has N_h = 0.0140 and 2.8% more noise. Among 200 voltages with unit charge and four harmonics of random amplitude, the smallest N_h was 0.035. For Lorentzian trains at this w/𝒯, N_e+N_h exceeds q by 0.120 at q = 0.5 and by 0.028 at q = 1.5, and equals q at q = 1 and 2.

The largest correction to the noise calculated for these values comes from temperature. Replace P by the Fermi function F, so that L = uFu†. Then

G−G² = D²(L−L²) + R²(F−F²) + DR(L+F−LF−FL).

The drive changes the trace of the last term alone, since L−L² = u(F−F²)u†. Thermal fluctuations entering from the undriven contact correlate with the output equally with and without the drive, so they cancel from the excess. For a gain ε the last term needs

∫dE [f(E)(1−f(E+ε)) + f(E+ε)(1−f(E))] = ε coth(ε/2kT).

This holds because f(E)(1−f(E+ε)) = [f(E)−f(E+ε)]/(1−e^{−ε/kT}), the second product is smaller by e^{−ε/kT}, and ∫[f(E)−f(E+ε)]dE = ε. Without the drive, ε → 0 and the integral is 2kT. The excess variance per period is therefore

e²DR Σ_m |p_m|² [m coth(mħΩ/2kT) − 2kT/ħΩ].

With kT = 2.585 µeV, 2kT/ħΩ = 0.250. The hyperbolic cotangent is close to 1, and the m = 0 term vanishes, so the sum is about 1 − 0.250×(1−0.390) = 0.848. The full sum gives 0.8476. The excess noise is 15% below its zero-temperature value even though p is still one-sided. An excess reading below e²DR per pulse at finite temperature is thus no violation of the bound, which refers to zero temperature. The total noise also contains the equilibrium part 4kTG with G = 2e²D/h, here 0.385×10⁻²⁸ A²/Hz. The total is then 0.8476×1.078 + 0.385 = 1.30 in units of 10⁻²⁸ A²/Hz, 20% above the zero-temperature value.

Real point contacts also break the assumption of constant D. For a saddle-shaped barrier, D(E) = 1/[1+(R/D)e^{−2πE/E_s}], with E_s = 1 meV as a rough value. A single electron above an intact sea is then transmitted with the average D̄ of D(E) over its energy distribution, and its variance is e²D̄(1−D̄). For an isolated pulse D̄ = 0.330, and D̄(1−D̄) = 0.221 instead of 0.210, a rise of 5%. The mean transmitted charge rises more, by 10%, so the current quoted above for constant D is too low in this barrier model. In the 5 GHz train the overlapping tails raise the mean electron energy to 23.5 µeV, and the rises become 11% in charge and 6% in variance. Both rises assume a barrier that stays fixed while the contact voltage moves. If the barrier top instead follows half of the voltage, D(E) is sampled evenly about its value at the Fermi level, and both rises cancel to first order in the slope of D(E). How far a real barrier follows depends on its coupling to the contacts and gates.

Two other effects are small here. A generator that passes four harmonics of the Lorentzian train gives N_h = 0.0017, or 0.3% more noise. Band curvature, for a sheet density of 2×10¹¹ cm⁻², a mass of 0.067 electron masses and a 2 µm path, shifts the arrival at the mean packet energy by 0.016 ps, about 0.1% of w. This estimate uses the Fermi velocity of the sheet along the whole path and leaves out the slower motion near the saddle. Coulomb interaction is left out and its effect is not estimated. It can reshape the pulse on its way, and on the first conductance step of real GaAs point contacts it makes conductance and shot noise depart from those of two equal, independent spin channels (the 0.7 anomaly). These figures are results of the model and not measured values; the numerical output below lists most of them.

**What each derivation assumes**

Both derivations assume a classical voltage, non-interacting electrons, linear dispersion in the driven region and, for the noise value, a sharp Fermi sea. Between that region and the scatterer, band curvature only gives each energy its own phase. Such phases commute with P, so for constant D they leave the noise unchanged.

The first uses the probabilities |p|² and an energy-independent D. Its general noise formula does not need the special analytic form of u, which serves only to show that N_h = 0 for the Lorentzian. It therefore covers any pulse shape, gives the bound that the Lorentzian reaches, and extends to trains, non-integer charge and finite temperature. As carried out here, it yields the second moment of the charge and no more.

The second depends on u being analytic in one half-plane, so it fails as soon as electrons and holes appear together or the sea is thermally smeared. Where it applies it gives more: the excited orbitals, the full binomial distribution, the list of isolated pulses that reach the minimum, and, for one electron, the variance when D depends on energy.

Values computed for the example and the checks

```
ISOLATED PULSE, n = 1, without elastic delta
p at energy +hbar/w: -4.62291 w
|p| at energy -hbar/w: 1.4e-10 w
EXAMPLE INPUTS (rough GaAs point contact)
half-width w: 15.0 ps
repetition rate: 5.0 GHz
transmission D: 0.30
temperature: 30 mK
saddle energy: 1.0 meV
sheet density: 2.0e+11 cm^-2
effective mass: 0.067 m_e
path to scatterer: 2.0 um
SCALES
w/period: 0.0750; a = 0.62423
peak voltage above zero, single pulse: 87.76 uV
hbar/w: 43.88 ueV
mean electron energy, single pulse: 21.94 ueV
photon energy h*f: 20.68 ueV
thermal energy kT: 2.585 ueV
TRAIN AMPLITUDES, Lorentzian, n = 1
|p_-1|^2: 0.00000
|p_0|^2: 0.38966
|p_1|^2: 0.37251
|p_2|^2: 0.14515
|p_3|^2: 0.05656
ELECTRONS AND HOLES PER PULSE AND SPIN, T = 0
Lorentzian: N_e = 1.00000, N_h = 0.00000
Gaussian: N_e = 1.02747, N_h = 0.02747
cosine: N_e = 1.01399, N_h = 0.01399
Gaussian N_h shift, grid doubled: 6.9e-18
smallest N_h of 200 random pulses: 0.0352
LORENTZIAN TRAIN OF CHARGE q, T = 0
q = 0.5: N_e+N_h = 0.61993, minus q = 0.11993
q = 1.0: N_e+N_h = 1.00000, minus q = 0.00000
q = 1.5: N_e+N_h = 1.52812, minus q = 0.02812
q = 2.0: N_e+N_h = 2.00000, minus q = 0.00000
q = 0.5 growth per ln(period/w): 0.2024
predicted growth: 0.2026
CURRENT AND NOISE, two spins, T = 0
mean current: 0.4807 nA
variance per pulse and spin: 0.21000 e^2
noise, Lorentzian: 1.0781 e-28 A^2/Hz
noise, Gaussian: 1.1374 e-28 A^2/Hz
noise, cosine: 1.1083 e-28 A^2/Hz
NEGLECTED EFFECTS
excess noise at temperature / T = 0: 0.8476
N_h with four voltage harmonics: 0.00170
packet-averaged D of saddle: 0.3304
D(1-D) with averaged D: 0.2212
Fermi energy: 7.15 meV
delay from band curvature: 0.0158 ps
```
